# Negative relative surface energy does not mean an unstable crystal

**Q:** I have a surface phase diagram for silicon (001) in hydrogen, of the kind used in chemical vapour deposition. The line for the hydrogen-covered surface lies below zero. A negative surface energy means that the crystal gains by making more surface. So why does the wafer not fall apart?

**A:** What does zero stand for on your vertical axis?

**Q:** The clean, reconstructed surface. All the other lines are drawn relative to it.

**A:** Then the clean surface sits at zero by choice. Its own energy, the cost of making it from bulk crystal, has been subtracted from every line. Your inference would be correct for an energy measured from the bulk. So we need two definitions.

Take a slab that exchanges hydrogen with a gas. At fixed chemical potential, the quantity that equilibrium minimizes is the grand potential

$$\Omega = E - n_{\mathrm{H_2}}\,(E_{\mathrm{H_2}}+\Delta\mu).$$

Here $E$ is the slab energy, $n_{\mathrm{H_2}}$ the number of molecules taken up, and $E_{\mathrm{H_2}}$ the energy of a molecule with its nuclei at rest. $\Delta\mu$ is the chemical potential of $\mathrm{H_2}$ measured from that energy. I leave out vibrations of the solid for now.

Let the slab have $N$ atoms per surface cell of area $A$, and let $e$ be the bulk energy per atom. If both faces carry the same termination $s$,

$$\Omega_s(N) = Ne + 2A\gamma_s + \delta(N).$$

The term $\delta(N)$ is the interaction between the two faces, which vanishes for a thick slab. This defines the absolute surface energy $\gamma_s$. The relative one is $\Delta\gamma=\gamma_s-\gamma_{\rm ref}$.

**Q:** Then why would anyone plot the relative energy, if the absolute one has the clearer meaning?

**A:** Because it is easier to obtain. Use a thick slab whose back face is held fixed, and change only the top. With a back-face energy $\gamma_b$,

$$\Omega_{\rm top=s}=Ne+A\gamma_s+A\gamma_b,\qquad
\Omega_{\rm top=ref}=Ne+A\gamma_{\rm ref}+A\gamma_b .$$

Subtract the second from the first. The bulk term and the back face cancel:

$$A\,\Delta\gamma=\Omega_{\rm top=s}-\Omega_{\rm top=ref}.$$

This difference ranks terminations correctly. But the cancellation that makes it convenient has also removed the cost of having a surface at all.

**Q:** Show me that the missing part is what decides stability.

**A:** Cut a thick crystal in two and let both new faces take up their equilibrium hydrogen. The change is

$$\begin{aligned}
\Delta\Omega_{\rm cut}&=\Omega_s(N_1)+\Omega_s(N_2)-\Omega_s(N_1+N_2)\\
&=(N_1+N_2)e+4A\gamma_s-(N_1+N_2)e-2A\gamma_s\\
&=2A\gamma_s .
\end{aligned}$$

Two pieces have four faces and the whole had two, so two faces remain. The crystal gains by splitting if $\gamma_s<0$. Since $\gamma_s=\gamma_{\rm ref}+\Delta\gamma$, this condition is

$$\Delta\gamma<-\gamma_{\rm ref}.$$

With a positive $\gamma_{\rm ref}$, there is a whole range, $-\gamma_{\rm ref}<\Delta\gamma<0$, in which the new termination is favoured and splitting still costs energy.

**Q:** You assumed equal faces. What if they differ?

**A:** If the crystal structure forces them to differ, a cut exposes one face of each kind and costs $A(\gamma_{\rm top}+\gamma_{\rm bottom})$. The sign of the sum then matters, not that of one term. If both new faces are free to take the same termination, as on silicon (001), each takes the cheapest one and the earlier result applies. For some polar orientations of compound crystals a slab calculation yields just this sum, unless further information divides it between the faces.

**Q:** I can follow the algebra, but perhaps a strongly negative $\Delta\gamma$ is at least a warning sign. Would two crystals with the same $\Delta\gamma$ not share the same fate?

**A:** They need not. Consider a crystal simple enough to calculate by hand. Each surface cell holds two parallel columns of atoms. Every atom has one orbital pointing up and one pointing down, all at energy zero, with one electron per orbital. Facing orbitals of neighbouring atoms in a column are coupled by $-t$, and the two orbitals of one atom by $-v$.

At a clean face the two columns have one dangling orbital each, and these pair up with coupling $-d$. That pairing is the reconstruction. At a covered face each dangling orbital binds a hydrogen atom with coupling $-h$. Inside the $\mathrm{H_2}$ molecule the coupling is $-m$.

Set $v=0$ first. Two orbitals coupled by $-t$ have levels $-t$ and $+t$. Two electrons fill the lower one, so a bond has energy $-2t$. A cut breaks one bond in each column, which costs $4t$ per cell and is shared by two faces, so $2t$ per face. Pairing returns $2d$:

$$A\gamma_{\rm ref}\approx 2t-2d .$$

To cover the face at $\Delta\mu=0$, we break the pair at a cost $2d$, break one molecule at a cost $2m$, and form two bonds to hydrogen, which gain $4h$:

$$A\,\Delta\gamma\approx 2d+2m-4h .$$

Add the two. The pairing energy cancels, as it must, because no pair is left on the covered face:

$$A\gamma_{\rm H}\approx 2t+2m-4h .$$

**Q:** The bond strength $t$ of the crystal is absent from the relative energy!

**A:** In this limit, yes. The relative energy compares two ways of finishing a surface whose internal bonds have already been cut. Now take round values: $d=0.2$, $h=1.6$ and $m=2.2$ eV. Then

$$A\,\Delta\gamma\approx0.4+4.4-6.4=-1.6\ \text{eV}$$

for any $t$. Let crystal A have $t=1.2$ eV and crystal B $t=0.8$ eV, with everything else held fixed. Their absolute energies are

$$A\gamma_{\rm H}^{(A)}\approx2.4+4.4-6.4=+0.4\ \text{eV},$$

$$A\gamma_{\rm H}^{(B)}\approx1.6+4.4-6.4=-0.4\ \text{eV}.$$

The same relative energy belongs to one crystal that resists splitting and one that gains by it.

**Q:** You switched off $v$ to get that. Without it the bonds do not feel each other. Does the conclusion survive?

**A:** Restore $v=0.2$ eV. In the bulk, a Bloch state with phase $k$ from atom to atom couples the two orbitals by $-(v+te^{ik})$ and its conjugate. The levels are therefore $\pm|v+te^{ik}|$. Two electrons per atom fill the lower band, which gives

$$e=-2\int_{-\pi}^{\pi}\frac{dk}{2\pi}\sqrt{t^2+v^2+2tv\cos k}.$$

For $v\ll t$ the root is $t+v\cos k+(v^2/2t)\sin^2k$ to second order. The cosine averages to zero and $\sin^2k$ to one half, so $e\approx-2t-v^2/(2t)$. For crystal A this is $-2.4-0.0167=-2.4167$ eV, which agrees with the full integral to the digits shown.

Diagonalizing slabs of 14 layers and subtracting this bulk energy gives, in eV per cell at $\Delta\mu=0$:

| Crystal | $A\gamma_{\rm ref}$ | $A\Delta\gamma$ | $A\gamma_{\rm H}$ |
|---|---|---|---|
| A | 1.976 | −1.571 | 0.405 |
| B | 1.170 | −1.553 | −0.383 |

The relative energies now differ by just under 0.02 eV, because the surface bonds feel the bonds below them. The absolute energies still have opposite signs.

A separate calculation cuts a slab of 28 layers into two of 14, without using the bulk energy. It costs 0.810 eV for A, which is $2\times0.405$, and $-0.766$ eV for B, which is $2\times(-0.383)$.

**Q:** A cut down the middle is one way to break up. Could crystal A find a better one?

**A:** Within this model one can search every division of a twelve-layer crystal into layers, letting each piece choose clean or covered faces. For crystal A the lowest grand potential belongs to the undivided crystal, and the best division lies 0.808 eV above it. For crystal B the lowest state is twelve separate layers, 8.531 eV below the whole.

Eleven cuts at $-0.766$ eV would account for $-8.43$ eV of that. The remaining $-0.10$ eV is the face-to-face term $\delta$, which is no longer negligible when a piece is one layer thick. So close to $\gamma_s=0$, the sign of $\gamma_s$ settles the matter for thick pieces, while very thin ones need their own calculation.

**Q:** So is crystal B simply not a crystal?

**A:** It is one in a thinner gas. Hydrogen at $\Delta\mu=0$ is what pulls it apart; its clean surface has a positive energy. Let the covered face take up $n$ molecules per cell, and let $E_{\rm ads}$ be the energy change when it does so at $\Delta\mu=0$. From the definition of $\Omega$,

$$A\,\Delta\gamma=E_{\rm ads}-n\Delta\mu .$$

The clean face holds no hydrogen, so $\gamma_{\rm ref}$ does not depend on $\Delta\mu$. Two thresholds follow. The covered face becomes favoured where $\Delta\gamma=0$:

$$\Delta\mu_{\rm on}=\frac{E_{\rm ads}}{n}.$$

Splitting becomes free where $A\gamma_{\rm ref}+E_{\rm ads}-n\Delta\mu=0$:

$$\Delta\mu_{\rm c}=\frac{E_{\rm ads}+A\gamma_{\rm ref}}{n}
=\Delta\mu_{\rm on}+\frac{A\gamma_{\rm ref}}{n}.$$

Between them lies a window of width $A\gamma_{\rm ref}/n$, in which your plotted line is negative and cutting the crystal into thick pieces still costs energy. Here $n=1$. For A the window runs from $-1.571$ to $0.405$ eV, a width of 1.976 eV, equal to the clean surface energy per cell. For B it runs from $-1.553$ to $-0.383$ eV. At $\Delta\mu=1.0$ eV, beyond its window, crystal A also prefers to be twelve separate layers.

**Q:** And if I had chosen another reference?

**A:** The signs would change and the physics would not. In crystal A the clean face without pairing has an absolute energy of 2.367 eV per cell. Measured from that face, the reconstructed clean surface itself is at $1.976-2.367=-0.391$ eV. By your first argument, reconstruction alone would destroy the crystal. Measured from the covered face at $\Delta\mu=0$, the reconstructed clean surface is at $+1.571$ eV. The order of the terminations is the same each time.

**Q:** Now the silicon wafer. Where does it lie in its window?

**A:** We need $\Delta\mu$ for the gas. For $N_g$ independent molecules the partition function is $q^{N_g}/N_g!$. Adding one molecule multiplies it by $q/(N_g+1)\approx q/N_g$, so $\Delta\mu=-kT\ln(q/N_g)$. The translational part of $q$ is

$$\frac{V}{h_P^3}\int d^3p\,e^{-p^2/2MkT}=\frac{V}{\lambda^3},\qquad
\lambda=\frac{h_P}{\sqrt{2\pi MkT}},$$

with $h_P$ Planck's constant and $M$ the mass of the molecule. Using $V/N_g=kT/P$ at pressure $P$,

$$\Delta\mu=-kT\ln\!\left(\frac{kT\,q_{\rm rot}}{P\lambda^3}\right).$$

The rotational sum $q_{\rm rot}$ runs over levels $J$ with $2J+1$ states each. Even $J$ has weight 1/4 and odd $J$ weight 3/4, from the nuclear spins. I have divided out the total of four spin states, since the two nuclei have the same four on the surface.

Choose 800 K and 20 Torr, where $kT=0.0689$ eV and $q_{\rm rot}=4.722$. The result is $\Delta\mu=-1.330$ eV. This treats the molecule as a rigid rotor; the measured rotational levels would lower the value by about 0.003 eV. This leaves out the vibration of the molecule, whose zero-point energy would raise the value by 0.27 eV. I also leave out the vibrations of the adsorbed hydrogen, which nearly cancel that term at this temperature; both are included in an estimate below. The gas is dilute and each molecule has many states available, so hydrogen is much less eager to stick than at $\Delta\mu=0$.

For the surface I use rough typical inputs, not a first-principles calculation: a clean surface energy of 9.0 eV/nm² and an adsorption energy of $-1.9$ eV for one $\mathrm{H_2}$ on one surface dimer. With a lattice constant of 0.543 nm, a dimer occupies $A=0.543^2=0.2948$ nm². Then

$$A\,\Delta\gamma=-1.9+1.330=-0.570\ \text{eV},$$

$$\Delta\gamma=\frac{-0.570}{0.2948}=-1.93\ \text{eV/nm}^2,$$

$$\gamma_{\rm H}=9.0-1.93=7.07\ \text{eV/nm}^2=1.13\ \text{J/m}^2 .$$

Your line is below zero, and a cut along this plane still costs $2\gamma_{\rm H}=14.13$ eV/nm² before rounding. Hydrogen has made the surface cheaper, not free.

**Q:** With such rough inputs, how safe is the sign?

**A:** At the stated adsorption energy and gas conditions, the clean surface energy would have to be below 1.93 eV/nm² to reverse the verdict. The value used is more than four times that.

We can also size what was left out. A vibration of frequency $\omega$ has free energy $\tfrac12\hbar\omega+kT\ln(1-e^{-\hbar\omega/kT})$. Two Si–H stretches at 2100 cm⁻¹ and four bends at 600 cm⁻¹, minus the molecular stretch at 4400 cm⁻¹, all rough values, add 0.019 eV per dimer.

Some dimers will be bare. If each is independently bare or fully covered, leaving out dimers with a single hydrogen atom, its partition function is $1+e^{-g/kT}$ with $g=A\Delta\gamma$. The grand potential is then lower than $g$ by $kT\ln(1+e^{g/kT})$, about $2\times10^{-5}$ eV here. The dimers with a single hydrogen atom that we left out would contribute more, some $10^{-4}$ to $10^{-3}$ eV if unpairing two such atoms costs an assumed 0.2 to 0.4 eV, which is still negligible.

Finally, surface atoms may vibrate more softly than bulk atoms. If the six modes of two atoms have their frequencies reduced by an assumed 20 per cent, the classical free energy changes by $6kT\ln0.8=-0.092$ eV. The three corrections together bring $\gamma_{\rm H}$ to 6.82 eV/nm².

**Q:** What happens if I heat the wafer, or raise the pressure?

**A:** Heating at fixed pressure lowers $\Delta\mu$. At 20 Torr it reaches $-1.9$ eV at 1084 K, where $\Delta\gamma=0$ in the model without vibrations. The rough frequencies above would raise this temperature by about 60 K: their contribution, slightly positive at 800 K, has fallen to about $-0.10$ eV per dimer at 1084 K, because heating lowers the free energy of the soft bends. Beyond the crossing the clean surface is favoured over the fully covered one. The line has crossed zero, and all that has changed is which termination wins. With independent dimers the change is gradual: without vibrations the coverage is 0.88 at 1000 K, one half at the crossing and 0.20 at 1150 K.

Raising the pressure moves the other way. For this termination, with one molecule per dimer, a zero absolute energy needs $\Delta\mu=-1.9+2.654=0.754$ eV, where 2.654 eV is the clean surface energy per dimer. At 800 K the ideal-gas formula would put this at about $3\times10^{14}$ Torr. No gas is ideal there, so that number is not a predicted pressure. It says that ordinary reactor conditions are nowhere near this threshold. A surface holding two molecules per dimer area has twice the slope and can reach zero sooner. If the second molecule is taken up with an energy $E_2$, the zero lies at $(0.754+E_2)/2$. For an assumed $E_2$ between $-0.4$ and $+0.2$ eV this is 0.18 to 0.48 eV, still a formal pressure above $10^{10}$ Torr at 800 K.

**Q:** How close is all this to an actual reactor?

**A:** The temperature and pressure are in the range of low-temperature silicon epitaxy with hydrogen as carrier gas. The assumption that a growing film breaks is equilibrium with the gas: silane also delivers hydrogen, and the coverage is set by the rates of arrival and desorption.

Within the two-state model this can move $\gamma$ only between the equilibrium value, 7.07 eV/nm², and that of the bare surface, 9.0 eV/nm². The equilibrium coverage gives the minimum, and a partly covered surface lies below the straight line joining the bare and covered ends. The sign is unaffected. Surfaces with more hydrogen per silicon atom are outside this model and would need their own energies.

**Q:** Then a positive absolute energy guarantees that the crystal is stable?

**A:** It guarantees less than that. It excludes splitting into thick pieces along that plane with that termination. To exclude decay into thick pieces generally, the lowest-energy termination of every possible cut must have a positive cost.

Even then the crystal may decay without making lasting surface. Hydrogen can etch silicon to silane, and this is downhill when $\mu_{\rm Si}+2\mu_{\mathrm{H_2}}>\mu_{\mathrm{SiH_4}}$. That is a condition on the bulk and the gas, and no surface energy appears in it. A transformation to another bulk phase is likewise a separate question. Conversely, a negative absolute energy gives a driving force, not a rate; a barrier may keep the crystal whole for a long time.

**Q:** My next diagram is for gallium arsenide, with the arsenic chemical potential on the horizontal axis. Does the same reading apply?

**A:** Yes, with one more constraint. The slab now exchanges both elements, so for a surface without hydrogen

$$\Omega=E-n_{\rm Ga}\mu_{\rm Ga}-n_{\rm As}\mu_{\rm As}.$$

Equilibrium with the bulk requires $\mu_{\rm Ga}+\mu_{\rm As}=g_{\rm GaAs}$, the bulk energy per formula unit. Eliminating $\mu_{\rm Ga}$,

$$\Omega=E-n_{\rm Ga}\,g_{\rm GaAs}-(n_{\rm As}-n_{\rm Ga})\,\mu_{\rm As}.$$

The slope of each absolute surface energy is set by that surface's excess of arsenic. In a relative diagram, the slope of a line is set by the difference between its excess and that of the reference. The reference may have an excess too, in which case $\gamma_{\rm ref}$ itself varies along the axis, although it is drawn as a flat zero. To judge splitting, you must add back its value at the same $\mu_{\rm As}$.

**Q:** So for my silicon diagram, the line that matters for falling apart is not the zero line but one at $-\gamma_{\rm ref}$.

**A:** Yes, for splitting into thick pieces along this plane. With these inputs it lies at $-9.0$ eV/nm², and your hydrogen-covered surface is at $-1.93$. The remaining values are in the numerical output below.

## Computed results

```
MODEL CRYSTALS, energies in eV per surface cell
couplings: intra 0.2, dimer 0.2, atom-H 1.6, H-H 2.2 eV
H2 molecule energy: -4.400 eV
crystal A: bond coupling 1.2 eV, bulk energy -2.4167 eV per atom
  absolute, unreconstructed clean face: 2.367 eV
  absolute, reconstructed clean face (reference): 1.976 eV
  relative, H face, at dmu = 0: -1.571 eV
  absolute, H face, at dmu = 0: 0.405 eV
  direct cost of one cut (two H faces): 0.810 eV
  12 layers: pieces in the best division: 1
  12 layers: best divided minus whole: 0.808 eV
crystal B: bond coupling 0.8 eV, bulk energy -1.6251 eV per atom
  absolute, unreconstructed clean face: 1.550 eV
  absolute, reconstructed clean face (reference): 1.170 eV
  relative, H face, at dmu = 0: -1.553 eV
  absolute, H face, at dmu = 0: -0.383 eV
  direct cost of one cut (two H faces): -0.766 eV
  12 layers: pieces in the best division: 12
  12 layers: best divided minus whole: -8.531 eV
crystal A: H face favoured above dmu = -1.571 eV
crystal A: cutting costs nothing at dmu = 0.405 eV
crystal A: width of the window between them: 1.976 eV
crystal A at dmu = 1.0 eV: pieces of 12 layers: 12
SILICON (001) IN HYDROGEN, rough typical inputs
temperature 800 K, H2 pressure 20 Torr, kT 0.0689 eV
lattice constant 0.543 nm, area per dimer 0.2948 nm^2
clean surface energy: 9.0 eV/nm^2 = 1.44 J/m^2
clean surface energy per dimer: 2.654 eV
adsorption energy: -1.9 eV per H2
H2 bond length 0.074 nm, rotational temperature 87.9 K
rotational sum: 4.722
dmu of H2: -1.330 eV; from explicit box levels: -1.330 eV
relative energy per dimer: -0.570 eV
relative surface energy: -1.93 eV/nm^2 = -0.31 J/m^2
absolute surface energy: 7.07 eV/nm^2 = 1.13 J/m^2
cost of one cut, two faces: 14.13 eV/nm^2
H face no longer favoured above: 1084 K at this pressure
verdict reverses if clean energy is below: 1.93 eV/nm^2
dmu for zero absolute energy: 0.754 eV
formal ideal-gas log10(pressure/Torr) for that: 14.4
wavenumbers: Si-H stretch 2100, bend 600, H2 4400 cm^-1
neglected: H vibrations +0.019 eV per dimer
neglected: mixed coverage -0.000018 eV per dimer
neglected: surface phonons, frequencies x 0.8: -0.092 eV per dimer
absolute energy with these three: 6.82 eV/nm^2
```
